# Why a Uniform EUV Field Needs Ion Forces to Be Absorbed: verification in Python

```python
"""
Result under test: electrons with parabolic kinetic energy and pair forces only
take no net energy from a uniform pulse whose vector potential A starts and ends
at zero. With ions, the absorbed energy follows from the ion force F alone:
  pulse energy  = sum_f w_f |A~(w_f)|^2 |F_f0|^2 / w_f^2   (weak field)
  cross-section = 4 pi^2 /(c w^3) sum_f |F_f0|^2 delta(E_f - E_0 - w)
Atomic units (hbar = m = e = 1) are used inside; electron charge is -1, so the
kinetic energy is (k + A)^2 / 2. w: angular frequency, w_f: excitation energy,
A~: Fourier integral of A, P: total momentum, c: speed of light.
"""
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad
from pyscf import gto, scf

HARTREE_EV = sc.value("Hartree energy in eV")
BOHR = sc.value("Bohr radius")
ALPHA = sc.fine_structure
wavelength = 13.5e-9
photon_ev = sc.h * sc.c / wavelength / sc.e
omega = photon_ev / HARTREE_EV


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


# ---------- two interacting electrons on a ring ----------
ring = 8.0
points = 32
x = np.arange(points) * ring / points
k = 2 * np.pi * np.fft.fftfreq(points, d=ring / points)
cycles = 4
duration = cycles * 2 * np.pi / omega
max_step = 0.0025


def chord_squared(distance):
    return (ring / np.pi * np.sin(np.pi * distance / ring)) ** 2


pair = 1 / np.sqrt(chord_squared(x[:, None] - x[None, :]) + 1)
ion_charge = 2.0
ion = -ion_charge / np.sqrt(chord_squared(x) + 1)
ion_slope = (0.5 * ion_charge * (chord_squared(x) + 1) ** -1.5
             * ring / np.pi * np.sin(2 * np.pi * x / ring))
with_ion = pair + ion[:, None] + ion[None, :]
quartic = 0.02


def parabolic(q):
    return q**2 / 2


def nonparabolic(q):
    return q**2 / 2 + quartic * q**4


def pulse(t):
    return np.sin(np.pi * t / duration) ** 2 * np.sin(omega * t)


def propagate(state, potential, band, amplitude, t_end):
    steps = int(np.ceil(t_end / max_step))
    dt = t_end / steps
    half = np.exp(-0.5j * dt * potential)
    psi = state.astype(complex)
    for j in range(steps):
        phase = np.exp(-1j * dt * band(k + amplitude * pulse((j + 0.5) * dt)))
        psi = np.fft.fft2(half * psi) * phase[:, None] * phase[None, :]
        psi = half * np.fft.ifft2(psi)
    return psi


def energy(psi, potential, band, vector_potential=0.0):
    weight_k = np.abs(np.fft.fft2(psi)) ** 2
    weight_x = np.abs(psi) ** 2
    e = band(k + vector_potential)
    kinetic = np.sum(weight_k * (e[:, None] + e[None, :])) / weight_k.sum()
    return kinetic + np.sum(weight_x * potential) / weight_x.sum()


def net_energy(state, potential, band, amplitude):
    driven = propagate(state, potential, band, amplitude, duration)
    free = propagate(state, potential, band, 0.0, duration)
    return energy(driven, potential, band) - energy(free, potential, band)


kinetic_1 = np.fft.ifft(parabolic(k)[:, None]
                        * np.fft.fft(np.eye(points), axis=0), axis=0).real
identity = np.eye(points)
hamiltonian = (np.kron(kinetic_1, identity) + np.kron(identity, kinetic_1)
               + np.diag(with_ion.ravel()))
levels, vectors = np.linalg.eigh(hamiltonian)
ground = vectors[:, 0].reshape(points, points)

# A localized correlated packet with net momentum; the ion is then removed.
boost = 2 * np.pi / ring
packet = ground * np.exp(1j * boost * (x[:, None] + x[None, :]))
strong = 0.2
gas_energy = net_energy(packet, pair, parabolic, strong)
band_energy = net_energy(packet, pair, nonparabolic, strong)
ion_energy = net_energy(ground, with_ion, parabolic, strong)
assert abs(gas_energy) < 1e-8
assert abs(band_energy) > 100 * max(abs(gas_energy), 1e-10)
assert ion_energy > 1e-5

# During the pulse: rigid shift and centre-of-mass energy.
t_mid = 0.4 * duration
driven_mid = propagate(packet, pair, parabolic, strong, t_mid)
free_mid = propagate(packet, pair, parabolic, 0.0, t_mid)
shift = strong * quad(pulse, 0, t_mid, epsabs=1e-12)[0]
translation = np.exp(-1j * shift * (k[:, None] + k[None, :]))
shifted = np.fft.ifft2(translation * np.fft.fft2(free_mid))
loss_shifted = 1 - abs(np.vdot(shifted, driven_mid)) ** 2
loss_unshifted = 1 - abs(np.vdot(free_mid, driven_mid)) ** 2
assert abs(loss_shifted) < 1e-8 and loss_unshifted > 1e-4
a_mid = strong * pulse(t_mid)
weight = np.abs(np.fft.fft2(packet)) ** 2
momentum = np.sum(weight * (k[:, None] + k[None, :])) / weight.sum()
mid_measured = (energy(driven_mid, pair, parabolic, a_mid)
                - energy(free_mid, pair, parabolic))
mid_formula = a_mid * momentum + 2 * a_mid**2 / 2
assert abs(mid_measured - mid_formula) < 1e-7

# Weak pulse with the ion: real-time energy against the force sum.
weak = 0.01
weak_measured = net_energy(ground, with_ion, parabolic, weak)
force = -(ion_slope[:, None] + ion_slope[None, :]).ravel()
force_f0 = vectors[:, 1:].T @ (force * vectors[:, 0])
gaps = levels[1:] - levels[0]
times = np.linspace(0, duration, 4001)
used = np.abs(force_f0) > 1e-9
fourier = np.array([np.sum(weak * pulse(times) * np.exp(1j * g * times))
                    for g in gaps[used]]) * (times[1] - times[0])
weak_formula = np.sum(np.abs(fourier * force_f0[used]) ** 2 / gaps[used])
assert abs(weak_measured / weak_formula - 1) < 0.01

# ---------- hydrogen atom: force of the proton ----------
# The range must hold the 2s tail, which the length form weights by r.
nodes, weights = np.polynomial.legendre.leggauss(400)
r_max = 80.0
r = 0.5 * r_max * (nodes + 1)
dr = 0.5 * r_max * weights


def cross_sections(bound, binding):
    """Force and length forms in bohr^2 for an s state at this photon energy."""
    kappa = np.sqrt(2 * (omega - binding))
    wave = np.array([float(mp.re(mp.coulombf(1, -1 / kappa, kappa * s)))
                     for s in r]) * np.sqrt(2 / (np.pi * kappa))
    force_integral = np.sum(dr * wave * bound / r**2)
    length_integral = np.sum(dr * wave * bound * r)
    factor = 4 * np.pi**2 * ALPHA / 3
    return (factor * force_integral**2 / omega**3,
            factor * omega * length_integral**2)


sigma_force, sigma_length = cross_sections(2 * r * np.exp(-r), 0.5)
eta = 1 / np.sqrt(2 * omega - 1)
sigma_closed = (2**9 * np.pi**2 * ALPHA / 3 * (0.5 / omega) ** 4
                * np.exp(-4 * eta * np.arctan(1 / eta))
                / (1 - np.exp(-2 * np.pi * eta)))
assert abs(sigma_force / sigma_length - 1) < 1e-6
assert abs(sigma_force / sigma_closed - 1) < 1e-6
bound_2s = r * (1 - r / 2) * np.exp(-r / 2) / np.sqrt(2)
sigma_2s, sigma_2s_length = cross_sections(bound_2s, 0.125)
assert abs(sigma_2s / sigma_2s_length - 1) < 1e-6
ratio_2s = sigma_2s / sigma_force
density_ratio_2s = 1 / 8
assert abs(ratio_2s / density_ratio_2s - 1) < 0.2

# ---------- bonding: electron density at a proton, Hartree-Fock ----------
scf.hf.MUTE_CHKFILE = True


def density_at(molecule, density_matrix, position):
    orbitals = molecule.eval_gto("GTOval", np.array([position]))[0]
    return orbitals @ density_matrix @ orbitals


basis = "unc-cc-pvtz"
atom = gto.M(atom="H 0 0 0", spin=1, basis=basis, verbose=0)
atom_scf = scf.UHF(atom)
atom_scf.kernel()
atom_density = density_at(atom, sum(atom_scf.make_rdm1()), [0.0, 0.0, 0.0])
bond = 1.09
b = bond / np.sqrt(3)
methane = gto.M(atom=[["C", (0, 0, 0)], ["H", (b, b, b)], ["H", (b, -b, -b)],
                      ["H", (-b, b, -b)], ["H", (-b, -b, b)]],
                basis=basis, verbose=0)
methane_scf = scf.RHF(methane)
methane_scf.kernel()
assert atom_scf.converged and methane_scf.converged
methane_density = density_at(methane, methane_scf.make_rdm1(),
                             methane.atom_coords()[1])
# The Gaussian basis has no cusp, hence the loose comparison with 1/pi.
assert abs(atom_density * np.pi - 1) < 0.15

# ---------- film of composition C5H8O2 at 13.5 nm ----------
mass_density = 1.2          # g/cm3
film = 40e-9                # m
intensity = 1e4             # W/cm2
dose = 30.0                 # mJ/cm2
molar_mass = 5 * 12.011 + 8 * 1.008 + 2 * 15.999
units = mass_density / molar_mass * sc.N_A * 1e6
n_valence = units * (5 * 4 + 8 * 1 + 2 * 6)
n_hydrogen = units * 8
w_si = 2 * np.pi * sc.c / wavelength
plasmon = sc.hbar * np.sqrt(n_valence * sc.e**2 / (sc.epsilon_0 * sc.m_e)) / sc.e
field = np.sqrt(2 * intensity * 1e4 / (sc.c * sc.epsilon_0))
quiver = sc.e * field / (sc.m_e * w_si**2)
lent_power = n_valence * sc.e**2 * field**2 / (2 * sc.m_e * w_si)
sigma_si = sigma_force * BOHR**2
absorption = n_hydrogen * sigma_si
absorbed_power = absorption * intensity * 1e4
photons = absorption * dose * 10 / (photon_ev * sc.e)
fermi_k = (3 * np.pi**2 * n_valence) ** (1 / 3)
fermi_v = sc.hbar * fermi_k / sc.m_e
fermi_ev = sc.m_e * fermi_v**2 / 2 / sc.e

show("Wavelength", wavelength * 1e9, "nm")
show("Photon energy", photon_ev, "eV")
show("Ring length", ring * BOHR * 1e9, "nm")
show("Ring ion charge", ion_charge, "e")
show("Pulse length", cycles, "cycles")
show("Strong pulse amplitude of A", strong, "atomic units")
show("No ion: net energy taken", gas_energy * HARTREE_EV, "eV", 2)
show("Ion present: net energy taken", ion_energy * HARTREE_EV, "eV")
show("Quartic band coefficient", quartic, "atomic units")
show("No ion, quartic band: net energy", band_energy * HARTREE_EV, "eV")
show("Mid-pulse rigid shift", shift * BOHR * 1e9, "nm")
show("Overlap loss without the shift", loss_unshifted)
show("Overlap loss with the shift", loss_shifted, "", 2)
show("Mid-pulse energy, propagated", mid_measured * HARTREE_EV, "eV", 6)
show("Mid-pulse energy, formula", mid_formula * HARTREE_EV, "eV", 6)
show("Weak pulse amplitude of A", weak, "atomic units")
show("Weak pulse with ion, propagated", weak_measured * HARTREE_EV, "eV", 5)
show("Weak pulse with ion, force sum", weak_formula * HARTREE_EV, "eV", 5)
show("H 1s cross-section, force form", sigma_si * 1e22, "Mb", 5)
show("H 1s cross-section, length form", sigma_length * BOHR**2 * 1e22, "Mb", 5)
show("H 1s cross-section, closed form", sigma_closed * BOHR**2 * 1e22, "Mb", 5)
show("Cross-section ratio 2s/1s", ratio_2s)
show("Nuclear density ratio 2s/1s", density_ratio_2s)
show("Film mass density", mass_density, "g/cm3")
show("Film thickness", film * 1e9, "nm")
show("Intensity", intensity, "W/cm2")
show("Dose", dose, "mJ/cm2")
show("Valence electron density", n_valence * 1e-6, "cm^-3")
show("Hydrogen density", n_hydrogen * 1e-6, "cm^-3")
show("Plasmon energy", plasmon, "eV")
show("Field amplitude", field * 1e-8, "MV/cm")
show("Quiver amplitude", quiver * 1e9, "nm")
show("Peak power lent and returned", lent_power * 1e-6, "W/cm3")
show("Power absorbed via H", absorbed_power * 1e-6, "W/cm3")
show("Absorption coefficient from H", absorption * 1e-6, "1/um")
show("Film fraction absorbed via H", 100 * (1 - np.exp(-absorption * film)), "%")
show("Photons absorbed via H at film top", photons * 1e-27, "nm^-3")
show("Fermi energy", fermi_ev, "eV")
show("Fermi velocity / c", fermi_v / sc.c)
show("Square of Fermi velocity / c", (fermi_v / sc.c) ** 2)
show("Photon wavenumber times Bohr radius", 2 * np.pi / wavelength * BOHR)
show("Square of plasmon / photon energy", (plasmon / photon_ev) ** 2)
show("kT / Fermi energy at 300 K", sc.k * 300 / sc.e / fermi_ev)
show("Electron / proton mass", sc.m_e / sc.m_p)
show("C-H bond length used", bond, "angstrom")
show("Density at proton, H atom (HF)", atom_density, "bohr^-3")
show("Density at proton, CH4 (HF)", methane_density, "bohr^-3")
show("Ratio CH4 / H atom", methane_density / atom_density)
print("checks complete")
```

Output:

```
Wavelength: 13.5 nm
Photon energy: 91.84 eV
Ring length: 0.4233 nm
Ring ion charge: 2 e
Pulse length: 4 cycles
Strong pulse amplitude of A: 0.2 atomic units
No ion: net energy taken: 2.5e-12 eV
Ion present: net energy taken: 0.08567 eV
Quartic band coefficient: 0.02 atomic units
No ion, quartic band: net energy: 0.002014 eV
Mid-pulse rigid shift: 0.002114 nm
Overlap loss without the shift: 0.0009422
Overlap loss with the shift: -9.9e-14
Mid-pulse energy, propagated: -4.23732 eV
Mid-pulse energy, formula: -4.23732 eV
Weak pulse amplitude of A: 0.01 atomic units
Weak pulse with ion, propagated: 0.00021496 eV
Weak pulse with ion, force sum: 0.00021496 eV
H 1s cross-section, force form: 0.025157 Mb
H 1s cross-section, length form: 0.025157 Mb
H 1s cross-section, closed form: 0.025157 Mb
Cross-section ratio 2s/1s: 0.1153
Nuclear density ratio 2s/1s: 0.125
Film mass density: 1.2 g/cm3
Film thickness: 40 nm
Intensity: 1e+04 W/cm2
Dose: 30 mJ/cm2
Valence electron density: 2.887e+23 cm^-3
Hydrogen density: 5.774e+22 cm^-3
Plasmon energy: 19.95 eV
Field amplitude: 0.002745 MV/cm
Quiver amplitude: 2.48e-09 nm
Peak power lent and returned: 2.197e+09 W/cm3
Power absorbed via H: 1.453e+07 W/cm3
Absorption coefficient from H: 0.1453 1/um
Film fraction absorbed via H: 0.5794 %
Photons absorbed via H at film top: 0.002962 nm^-3
Fermi energy: 15.93 eV
Fermi velocity / c: 0.007896
Square of Fermi velocity / c: 6.235e-05
Photon wavenumber times Bohr radius: 0.02463
Square of plasmon / photon energy: 0.0472
kT / Fermi energy at 300 K: 0.001623
Electron / proton mass: 0.0005446
C-H bond length used: 1.09 angstrom
Density at proton, H atom (HF): 0.2874 bohr^-3
Density at proton, CH4 (HF): 0.4349 bohr^-3
Ratio CH4 / H atom: 1.513
checks complete
```
